**Bare versus dressed Lindblad dynamics of the quantum Rabi model at zero temperature**

For H = ω a†a + ω_q σ₊σ₋ + g(a+a†)σ_x in Rydberg units, the equation with dissipators κD[a] + γD[σ₋] drives the system out of its ground state G at the rate κn_G + γp_G, where n_G = ⟨a†a⟩ and p_G = ⟨σ₊σ₋⟩ in G, and sustains a jump flux F = −4g Im⟨aσ₋⟩ ≈ 2g²Γ/(Σ²+Γ²/4), with Γ = κ+γ and Σ = ω+ω_q, where the approximate form holds for small g with κ and γ both non-zero. The program asserts the leak rate, the closed form of the heating power, the flux identity, the small-g limits and the vanishing of F without counter-rotating terms against diagonalization and Liouvillian null vectors. A unitary simulation with a discretized bath (at most one bath photon, γ = 0) is asserted to give decay of G at κn_G for a band that includes negative frequencies, a plateau for a positive band, and decay of the first excited level at κ|X_G1|² with X = a+a†. For downward jumps between eigenstates it asserts that G is the unique steady state, that the gap is half the smallest total decay rate, and that the emitted photon number matches the cascade recursion. For ω = ω_q = 0.1 Ry, g = 0.03 Ry, κ = 0.001 Ry, γ = 0.0005 Ry the bare equation gives an excited population of 0.047 and a cavity flux of 1.06×10¹² s⁻¹. Starting from the bare vacuum, the dressed equation emits 0.037 cavity photons in total, whereas the bare steady flux amounts to 2.57 jumps in 2.4 ps.

## Program and output

```python
# Quantum Rabi model H = w a'a + wq s+s- + g (a+a') sx, Rydberg units (hbar=1, Ry, hbar/Ry).
# Under test: the bare equation rho' = -i[H,rho] + kap D[a] + gam D[s-] at T=0
#  leaks out of the ground state G at kap*nG + gam*pG (nG=<a'a>, pG=<s+s->),
#  heats at kap*w*(1-<P^2>)/2 + gam*(w<a^2> - wq*pG), P=i(a'-a),
#  has steady jump flux F = -4 g Im<a s-> ~ 2 g^2 Gam/(S^2+Gam^2/4), Gam=kap+gam, S=w+wq
#  (approximate form: small g, kap and gam both nonzero).
# It corresponds to a bath with negative frequencies. A positive-frequency bath gives
# downward dressed jumps |j><k| at kap|X_jk|^2 + gam|sx_jk|^2 (X=a+a'), steady state G.
import numpy as np
from scipy.linalg import expm
from scipy.integrate import simpson
from scipy.special import jv
from scipy.constants import physical_constants as pc, hbar
RyJ = pc['Rydberg constant times hc in J'][0]
RyeV = pc['Rydberg constant times hc in eV'][0]
tu = hbar / RyJ

def model(w, wq, g, nf=16, rwa=False):
    a = np.kron(np.diag(np.sqrt(np.arange(1., nf)), 1), np.eye(2))
    s = np.kron(np.eye(nf), np.array([[0., 1.], [0., 0.]]))
    H = w*a.T@a + wq*s.T@s + g*(a.T@s + a@s.T)
    if not rwa:
        H = H + g*(a@s + a.T@s.T)
    E, U = np.linalg.eigh(H)
    return H, a, s, E - E[0], U

def liouvillian(H, jumps):  # column stacking, real operators
    I = np.eye(len(H))
    L = -1j*(np.kron(I, H) - np.kron(H.T, I))
    K = sum(r*c.T@c for r, c in jumps)
    L -= 0.5*(np.kron(I, K) + np.kron(K.T, I))
    for r, c in jumps:
        L += r*np.kron(c, c)
    return L

def steady(L):
    d = int(round(np.sqrt(len(L))))
    A = L.copy(); A[0] = np.eye(d).flatten(order='F')
    b = np.zeros(d*d, complex); b[0] = 1
    return np.linalg.solve(A, b).reshape(d, d, order='F')

def bare(w, wq, g, kap, gam, nf=16, rwa=False):
    H, a, s, E, U = model(w, wq, g, nf, rwa)
    r = steady(liouvillian(H, [(kap, a), (gam, s)]))
    n, p = np.trace(r@a.T@a).real, np.trace(r@s.T@s).real
    return dict(n=n, p=p, F=kap*n + gam*p, exc=1 - (U[:, 0]@r@U[:, 0]).real,
                pair=-4*g*np.trace(r@a@s).imag)

def initial(w, wq, g, kap, gam):  # generator applied to |G><G| against closed forms
    H, a, s, E, U = model(w, wq, g, 30)
    G = U[:, 0]; r = np.outer(G, G)
    D = lambda c: c@r@c.T - 0.5*(c.T@c@r + r@c.T@c)
    dr = -1j*(H@r - r@H) + kap*D(a) + gam*D(s)
    leak, heat = -(G@dr@G).real, np.trace(H@dr).real
    n, p, a2 = G@a.T@a@G, G@s.T@s@G, G@a@a@G
    P2 = np.sum(((a.T - a)@G)**2)
    assert abs(leak/(kap*n + gam*p) - 1) < 1e-9
    assert abs(heat/(kap*w*(1 - P2)/2 + gam*(w*a2 - wq*p)) - 1) < 1e-7
    assert abs(np.sum(E*(U.T@a@G)**2)/(w*(1 - P2)/2) - 1) < 1e-7 and P2 < 1
    return leak, heat, n, p, a2, P2
close = lambda x, y, tol: abs(x/y - 1) < tol
out = lambda lab, v, u='': print(f"{lab} = {v:.5g} {u}")

# general and perturbative tests, detuned cases included
initial(0.1, 0.07, 0.06, 1e-3, 4e-4)
lk, ht, n, p, _, _ = initial(0.1, 0.07, 0.002, 1e-3, 4e-4)
assert close(n, 0.002**2/0.17**2, 2e-3) and close(p, 0.002**2/0.17**2, 2e-3)
assert close(ht, 0.002**2*(1e-3*0.07 + 4e-4*0.1)/0.17**2, 2e-3)
b = bare(0.1, 0.07, 0.002, 0.05, 0.03, 6)
assert close(b['F'], 2*0.002**2*0.08/(0.17**2 + 0.08**2/4), 5e-3)
b = bare(0.1, 0.1, 0.002, 1e-5, 3e-6, 6)
assert close(b['exc'], 0.02**2/2, 1e-2) and close(b['n'], 0.02**2/2, 1e-2)
def xplus_minus_a(g):
    H, a, s, E, U = model(0.1, 0.1, g, 10)
    return np.linalg.norm((np.triu(U.T@(a + a.T)@U, 1) - U.T@a@U)[:, :3])
assert close(xplus_minus_a(0.002)/xplus_minus_a(0.001), 2, 0.05)

# worked example
w, wq, g, kap, gam, W = 0.1, 0.1, 0.03, 1e-3, 5e-4, 0.6
print(f"w = {w} Ry, wq = {wq} Ry, g = {g} Ry, eta = {g/w:.2f}")
print(f"kappa = {kap} Ry, gamma = {gam} Ry, band edge W = {W} Ry")
print(f"w = {w*RyeV:.4f} eV, time unit hbar/Ry = {tu:.5g} s")
leak, heat, nG, pG, a2, P2 = initial(w, wq, g, kap, gam)
H, a, s, E, U = model(w, wq, g)
print("E_1..E_4 above G = " + ", ".join(f"{x:.5f}" for x in E[1:5]) + " Ry")
out("nG", nG); out("pG", pG); out("leading order g^2/S^2", g**2/(w + wq)**2)
out("<a^2>_G", a2); out("<P^2>_G", P2)
out("bare leak rate from G", leak, "Ry"); out("bare leak rate from G", leak/tu, "1/s")
out("bare heating power", heat, "Ry^2/hbar"); out("bare heating power", heat*RyJ/tu, "W")
out("heating, leading order", g**2*(kap*wq + gam*w)/(w + wq)**2, "Ry^2/hbar")
B = bare(w, wq, g, kap, gam); Bs = bare(w, wq, g, kap*1e-3, gam*1e-3)
assert close(B['F'], B['pair'], 1e-7) and close(B['exc'], Bs['exc'], 1e-2)
assert abs(bare(w, wq, g, kap, gam, 8, rwa=True)['F']) < 1e-13
out("bare steady <a'a>", B['n']); out("bare steady <s+s->", B['p'])
out("bare steady P_exc", B['exc']); out("same, rates 1000 times smaller", Bs['exc'])
out("leading order eta^2/2", (g/w)**2/2)
out("bare total flux F", B['F'], "Ry")
out("F, leading order", 2*g**2*(kap + gam)/((w + wq)**2 + (kap + gam)**2/4), "Ry")
out("bare cavity flux kap<a'a>", kap*B['n'], "Ry")
out("bare cavity flux kap<a'a>", kap*B['n']/tu, "1/s")

# rate equation in the eigenbasis with upward rates kept
ad, sd = U.T@a@U, U.T@s@U
Wc = kap*ad**2; Wt = Wc + gam*sd**2
R = Wt - np.diag(Wt.sum(0)); R[0] = 1
pop = np.linalg.solve(R, np.eye(len(E))[0])
assert close(1 - pop[0], Bs['exc'], 1e-5) and close(1 - pop[0], B['exc'], 1e-2)
down, up = (np.triu(Wc, 1)@pop).sum(), (np.tril(Wc, -1)@pop).sum()
assert close(up + down, kap*Bs['n'], 1e-5)
dE = E[:, None] - E[None, :]
Pin, Pout = (np.tril(Wt*dE, -1)@pop).sum(), -(np.triu(Wt*dE, 1)@pop).sum()
assert close(Pin, Pout, 1e-8) and Pin > 0
out("cavity jumps downward", down, "Ry"); out("cavity jumps upward", up, "Ry")
out("steady power through system", Pin, "Ry^2/hbar")

# unitary system + discretized cavity bath (<=1 bath photon), Chebyshev survival amplitude
M, dv = 12, 1e-3
Em, am = E[:M], ad[:M, :M]; Xm = am + am.T
ts = np.linspace(300, 1000, 141)
cen, half = Em[-1]/2, W + Em[-1]/2 + 0.1
orders = np.arange(int(half*ts[-1]) + 120)
coef = jv(orders[:, None], half*ts[None, :])*((-1j)**(orders % 4)*np.where(orders, 2, 1))[:, None]
def survival(A, start, lo):
    nu = np.arange(lo + dv/2, W, dv); gk = np.sqrt(kap*dv/(2*np.pi))
    assert np.linalg.norm(A, 2)*gk*np.sqrt(len(nu)) < 0.1
    diag = np.hstack([Em[:, None], Em[:, None] + nu[None, :]]) - cen
    def act(v):  # column 0: bath vacuum; other columns: one photon in mode nu
        o = diag*v
        o[:, 0] += gk*A.T@v[:, 1:].sum(1)
        o[:, 1:] += gk*(A@v[:, 0])[:, None]
        return o/half
    v0 = np.zeros_like(diag); v0[start, 0] = 1
    v1 = act(v0); mu = [1.0, v1[start, 0]]
    for _ in orders[2:]:
        v0, v1 = v1, 2*act(v1) - v0
        mu.append(v1[start, 0])
    return np.abs(np.array(mu)@coef)**2
rate = lambda S: -np.polyfit(ts, np.log(S), 1)[0]
plateau = lambda A: kap/np.pi*np.sum(A[1:, 0]**2*(1/Em[1:] - 1/(Em[1:] + W)))
r2 = rate(survival(am, 0, -W))
SX, Sa = survival(Xm, 0, 0.0), survival(am, 0, 0.0)
r1 = rate(survival(Xm, 1, 0.0))
# tolerances of a few percent: corrections of relative order kappa/level spacing
assert close(r2, kap*nG, 0.02)
assert abs(rate(SX)) < 0.02*kap*nG and abs(rate(Sa)) < 0.02*kap*nG
assert close(1 - SX.mean(), plateau(Xm), 0.05) and close(1 - Sa.mean(), plateau(am), 0.05)
assert close(r1, kap*Xm[0, 1]**2, 0.03) and not close(r1, kap*am[0, 1]**2, 0.1)
out("kap*nG", kap*nG, "Ry"); out("two-sided bath, a coupling, decay of G", r2, "Ry")
print(f"positive bath, slope for G: X {rate(SX):.1e} Ry, a {rate(Sa):.1e} Ry")
print(f"plateau 1-S, X coupling: simulated {1-SX.mean():.4g}, formula {plateau(Xm):.4g}")
print(f"plateau 1-S, a coupling: simulated {1-Sa.mean():.4g}, formula {plateau(am):.4g}")
out("positive bath, decay of state 1", r1, "Ry")
out("dressed kap|X_G1|^2", kap*Xm[0, 1]**2, "Ry"); out("bare kap|a_G1|^2", kap*am[0, 1]**2, "Ry")
Pm2 = (am.T - am)**2
assert np.allclose(Pm2[:6, :6], ((dE[:M, :M]/w)**2*Xm**2)[:6, :6], atol=1e-7)
out("P coupling kap|P_G1|^2", kap*Pm2[0, 1], "Ry")

# dressed master equation
Md = 16
Gc = np.triu(kap*((ad + ad.T)[:Md, :Md])**2, 1)
Gt = Gc + np.triu(gam*((sd + sd.T)[:Md, :Md])**2, 1)
Id = np.eye(Md)
Ld = liouvillian(np.diag(E[:Md]), [(Gt[j, k], np.outer(Id[j], Id[k]))
                                   for k in range(Md) for j in range(k)])
rd = steady(Ld)
lam = np.sort(-np.linalg.eigvals(Ld).real)
Gk = Gt.sum(0)
assert abs(1 - rd[0, 0]) < 1e-10 and abs(lam[0]) < 1e-11 and close(lam[1], Gk[1:].min()/2, 1e-6)
print(f"dressed steady P_exc (absolute value) = {abs(1-rd[0,0]):.0e}")
out("dressed gap", lam[1], "Ry"); out("Gamma_1", Gk[1], "Ry"); out("Gamma_2", Gk[2], "Ry")
c0 = U[0, :Md]; assert abs(c0@c0 - 1) < 1e-7
m = np.zeros(Md)
for k in range(1, Md):
    m[k] = (Gc[:, k].sum() + Gt[:, k]@m)/Gk[k]
dt, steps = 20.0, 2500
prop = expm(Ld*dt); v = np.outer(c0, c0).flatten(order='F').astype(complex); flux = []
for _ in range(steps + 1):
    flux.append(Gc.sum(0)@v[::Md + 1].real); v = prop@v
emitted = simpson(np.array(flux), dx=dt)
assert close(emitted, c0**2@m, 1e-4) and flux[-1] < 1e-12*flux[0]
out("weight of bare vacuum in G", c0[0]**2)
out("dressed: cavity photons from bare vacuum, total", emitted)
out("time span", dt*steps, "hbar/Ry"); out("time span", dt*steps*tu, "s")
out("bare: steady cavity jumps in that span", kap*B['n']*dt*steps)

print("eta   nG   bare P_exc   bare F (Ry)   F leading (Ry)")
for eta in (0.05, 0.1, 0.3, 0.5):
    gg = eta*w; b = bare(w, wq, gg, kap, gam)
    assert close(b['F'], b['pair'], 1e-5)
    lead = 2*gg**2*(kap + gam)/((w + wq)**2 + (kap + gam)**2/4)
    print(f"{eta:.2f} {initial(w, wq, gg, kap, gam)[2]:.4g} {b['exc']:.4g} {b['F']:.4g} {lead:.4g}")
assert close(b['F'], bare(w, wq, 0.05, kap, gam, 20)['F'], 1e-5)  # Fock cutoff converged
print("verified")
```

Running it gives:

```
w = 0.1 Ry, wq = 0.1 Ry, g = 0.03 Ry, eta = 0.30
kappa = 0.001 Ry, gamma = 0.0005 Ry, band edge W = 0.6 Ry
w = 1.3606 eV, time unit hbar/Ry = 4.8378e-17 s
E_1..E_4 above G = 0.07028, 0.12947, 0.15836, 0.24083 Ry
nG = 0.025152 
pG = 0.022999 
leading order g^2/S^2 = 0.0225 
<a^2>_G = 0.047093 
<P^2>_G = 0.95612 
bare leak rate from G = 3.6652e-05 Ry
bare leak rate from G = 7.5761e+11 1/s
bare heating power = 3.3988e-06 Ry^2/hbar
bare heating power = 1.5315e-07 W
heating, leading order = 3.375e-06 Ry^2/hbar
bare steady <a'a> = 0.051354 
bare steady <s+s-> = 0.04524 
bare steady P_exc = 0.046755 
same, rates 1000 times smaller = 0.046754 
leading order eta^2/2 = 0.045 
bare total flux F = 7.3974e-05 Ry
F, leading order = 6.7499e-05 Ry
bare cavity flux kap<a'a> = 5.1354e-05 Ry
bare cavity flux kap<a'a> = 1.0615e+12 1/s
cavity jumps downward = 2.6725e-05 Ry
cavity jumps upward = 2.4631e-05 Ry
steady power through system = 3.3686e-06 Ry^2/hbar
kap*nG = 2.5152e-05 Ry
two-sided bath, a coupling, decay of G = 2.5165e-05 Ry
positive bath, slope for G: X 1.2e-08 Ry, a 1.2e-10 Ry
plateau 1-S, X coupling: simulated 0.003991, formula 0.003968
plateau 1-S, a coupling: simulated 8.801e-05, formula 8.736e-05
positive bath, decay of state 1 = 0.00081998 Ry
dressed kap|X_G1|^2 = 0.00081401 Ry
bare kap|a_G1|^2 = 0.00059009 Ry
P coupling kap|P_G1|^2 = 0.00040211 Ry
dressed steady P_exc (absolute value) = 0e+00
dressed gap = 0.00027015 Ry
Gamma_1 = 0.0011035 Ry
Gamma_2 = 0.0005403 Ry
weight of bare vacuum in G = 0.97594 
dressed: cavity photons from bare vacuum, total = 0.037218 
time span = 50000 hbar/Ry
time span = 2.4189e-12 s
bare: steady cavity jumps in that span = 2.5677 
eta   nG   bare P_exc   bare F (Ry)   F leading (Ry)
0.05 0.000627 0.001253 1.88e-06 1.875e-06
0.10 0.002531 0.005024 7.575e-06 7.5e-06
0.30 0.02515 0.04675 7.397e-05 6.75e-05
0.50 0.08464 0.1366 0.0002456 0.0001875
verified
```
